# Why Shifting a Crystal on a Grid Changes Its Exchange-Correlation Energy: a program that tests the result

```python
"""Ripple of the exchange-correlation (XC) energy when a crystal is shifted on a grid.

Result under test: if f(r) is the XC energy per volume, with Fourier coefficients
f_K, a grid of spacing h gives, after a rigid shift s of the crystal,
    E(s) = volume * sum_K f_K exp(-i K s),   K = multiples of 2 pi / h,
and the spurious net force -dE/ds. Only K = 0 is the true integral.
Hartree atomic units are used unless a printed label says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from pyscf import gto, dft
from pyscf.dft import libxc, numint

pi = np.pi
hartree_mev = constants.value("Hartree energy in eV") * 1000
bohr_angstrom = constants.value("Bohr radius") * 1e10

# ---- A band-limited density: only a sufficiently nonlinear function ripples ----
points = 6
theta = 2 * pi * np.arange(points) / points


def cosine_ripple(power):
    on = np.mean((1 + 0.8 * np.cos(theta)) ** power)
    between = np.mean((1 + 0.8 * np.cos(theta - pi / points)) ** power)
    return on - between


def cosine_coefficient(order):
    return quad(lambda t: (1 + 0.8 * np.cos(t)) ** (4 / 3) * np.cos(order * t),
                0, pi, epsabs=1e-13, epsrel=1e-11, limit=200)[0] / pi


band_ripple = cosine_ripple(4 / 3)
band_predicted = 4 * (cosine_coefficient(points) + cosine_coefficient(3 * points))
assert abs(cosine_ripple(1)) < 1e-14 and abs(cosine_ripple(2)) < 1e-14
assert abs(band_ripple) > 1e-7
assert abs(band_ripple - band_predicted) < 1e-4 * abs(band_ripple)
print(f"Cosine density, 6 points: ripple of mean n = {cosine_ripple(1):.1e}")
print(f"  ripple of mean n^2 = {cosine_ripple(2):.1e}")
print(f"  ripple of mean n^(4/3): sum {band_ripple:.5e}, Fourier {band_predicted:.5e}")

# ---- Gaussian density exp(-x^2) on a line, spacing 1 bohr ----
line = np.arange(-15, 16)
gauss_ripples = []
for power in (1, 4 / 3):
    direct = np.sum(np.exp(-power * line**2) - np.exp(-power * (line - 0.5) ** 2))
    formula = 4 * np.sqrt(pi / power) * np.exp(-(2 * pi) ** 2 / (4 * power))
    assert abs(direct - formula) < 1e-6 * formula
    gauss_ripples.append(direct)
print(f"Gaussian exp(-x^2), h = 1 bohr: ripple of n sum = {gauss_ripples[0]:.4e}")
print(f"  ripple of n^(4/3) sum = {gauss_ripples[1]:.4e}")

# ---- Self-consistent one-dimensional crystal in plane waves ----
# Two electrons, two Gaussian wells, repulsion exp(-|x-x'|), XC density -C n^(4/3).
# Only the zero-wavevector orbital is used, so the bands are not sampled.
# The density reaches harmonic 8, which takes 17 points to hold. The coarse grid of
# 13 points undersamples it, so its ripple and net force are unusually large.
length, max_wave, xc_strength, well_width = 6.5, 4, 0.3, 0.4
well_depths, well_places = (2.5, 2.0), (0.0, 2.5)
waves_k = 2 * pi / length * np.arange(-max_wave, max_wave + 1)
dens_q = 2 * pi / length * np.arange(-2 * max_wave, 2 * max_wave + 1)
numbers = np.arange(2 * max_wave + 1)
difference = numbers[:, None] - numbers[None, :] + 2 * max_wave
repulsion = 2 / (1 + dens_q**2)
mixing = 0.1  # small, because charge moves easily between the two wells


def kohn_sham(n_grid, shift):
    """Return energy, forces on both atoms, grid sum of v_xc dn/dx, density coefficients."""
    x = length * np.arange(n_grid) / n_grid
    orbitals = np.exp(1j * np.outer(x, waves_k)) / np.sqrt(length)
    to_grid = np.exp(1j * np.outer(x, dens_q))
    wells = [-d * well_width * np.sqrt(2 * pi) / length
             * np.exp(-(dens_q * well_width) ** 2 / 2 - 1j * dens_q * (p + shift))
             for d, p in zip(well_depths, well_places)]
    external = wells[0] + wells[1]
    nq = np.zeros(len(dens_q), complex)
    nq[2 * max_wave] = 2 / length
    for _ in range(4000):
        v_xc = -4 / 3 * xc_strength * np.cbrt((to_grid @ nq).real)
        ham = np.diag(waves_k**2 / 2) + (external + repulsion * nq)[difference]
        ham = ham + length / n_grid * (orbitals.conj().T * v_xc) @ orbitals
        c = np.linalg.eigh(ham)[1][:, 0]
        new = 2 / length * np.convolve(c, c[::-1].conj())
        change = np.max(abs(new - nq))
        if change < 1e-13:
            break
        nq = nq + mixing * (new - nq)
    assert change < 1e-12
    n = (to_grid @ new).real
    assert n.min() > 0
    energy = np.sum(waves_k**2 * abs(c) ** 2)
    energy += length * np.sum(external.conj() * new).real
    energy += length / 2 * np.sum(repulsion * abs(new) ** 2)
    energy -= xc_strength * length / n_grid * np.sum(n ** (4 / 3))
    forces = np.array([-length * np.sum(1j * dens_q * w.conj() * new).real
                       for w in wells])
    slope = (to_grid @ (1j * dens_q * new)).real
    grid_force = length / n_grid * np.sum(-4 / 3 * xc_strength * np.cbrt(n) * slope)
    return energy, forces, grid_force, new


coarse, step = 13, 2e-3
spacing = length / coarse
fine_quarter = kohn_sham(104, spacing / 4)
fine_nq = kohn_sham(104, 0)[3]
dense_x = length * np.arange(520) / 520
dense_n = (np.exp(1j * np.outer(dense_x, dens_q)) @ fine_nq).real
assert dense_n.min() > 0
xc_coeff = np.fft.fft(-xc_strength * dense_n ** (4 / 3)) / 520
frozen_ripple = 4 * length * (xc_coeff[coarse] + xc_coeff[3 * coarse]).real
amplitude = 4 * length * abs(xc_coeff[coarse])
scf_ripple = kohn_sham(coarse, 0)[0] - kohn_sham(coarse, spacing / 2)[0]
quarter = kohn_sham(coarse, spacing / 4)
slope_force = -(kohn_sham(coarse, spacing / 4 + step)[0]
                - kohn_sham(coarse, spacing / 4 - step)[0]) / (2 * step)
net = quarter[1].sum()
force_scale = amplitude * pi / spacing
force_error = quarter[1] - fine_quarter[1]
left_over = force_error - force_error.mean()
assert abs(scf_ripple - frozen_ripple) < 0.1 * amplitude
assert abs(net - slope_force) < 5e-3 * force_scale
assert abs(net - quarter[2]) < 1e-3 * force_scale
assert abs(fine_quarter[1].sum()) < 1e-2 * force_scale
assert abs(left_over[0]) > 1e-2 * force_scale
print(f"1D crystal: length {length} bohr, {coarse} points, plane waves to {max_wave}")
print(f"  well depths {well_depths} Ha at {well_places} bohr, width {well_width} bohr")
print(f"  XC strength {xc_strength}, lowest density {dense_n.min():.4f} per bohr")
print(f"  ripple E(0)-E(h/2): self-consistent {scf_ripple:.5e} Ha")
print(f"  ripple from frozen density {frozen_ripple:.5e} Ha")
print(f"  self-consistent minus frozen ripple / amplitude {(scf_ripple-frozen_ripple)/amplitude:.2e}")
print(f"  shift h/4: sum of atomic forces {net:.5e} Ha/bohr")
print(f"  -dE/ds by differences {slope_force:.5e} Ha/bohr")
print(f"  grid sum of v_xc dn/dx {quarter[2]:.5e} Ha/bohr")
print(f"  net force on 104 points {fine_quarter[1].sum():.1e} Ha/bohr")
print(f"  force errors on atoms {force_error[0]:.3e}, {force_error[1]:.3e} Ha/bohr")
print(f"  error left on atom 1 after mean removal {left_over[0]:.3e} Ha/bohr")

# ---- Phosphorus: free-atom valence density ----
# The Gaussian basis is small. Larger ones move the LDA ripple by about 10 to 20% at
# N=8 and by up to about 50% at N=10. From N=12 on, the LDA values belong to this
# basis and do not give the size of the effect in phosphorus. The PBE ripples at
# N=8 and 10 also depend strongly on the basis. They come from the Fourier road
# alone: at N=8 a direct lattice sum gives about -3.7e-6 Ha for the same basis, so
# the printed digits of the PBE value there are not reliable.
basis = gto.expand_etbs([(0, 8, 0.06, 2.0), (1, 8, 0.05, 2.0)])
atom = gto.M(atom="P 0 0 0", basis={"P": basis}, ecp={"P": "ccecp"},
             spin=3, verbose=0)
solver = dft.UKS(atom)
solver.xc = "lda,vwn"
solver.conv_tol = 1e-10
solver.kernel()
assert solver.converged
density_matrix = np.asarray(solver.make_rdm1()).sum(axis=0)


def atom_density(coords):
    ao = numint.eval_ao(atom, coords)
    return np.einsum("pi,pi->p", ao @ density_matrix, ao)


dr, r_max = 0.005, 16.0
radius = dr * np.arange(int(round(r_max / dr)) + 1)
radial_n = atom_density(np.outer(radius, [0.0, 0.0, 1.0]))
diagonal_n = atom_density(np.outer(radius, np.ones(3) / np.sqrt(3)))
assert np.max(abs(radial_n - diagonal_n)) < 1e-6
electrons = 4 * pi * dr * np.sum(radius**2 * radial_n)
assert abs(electrons - 5) < 1e-6
spline = CubicSpline(radius, radial_n)

# ---- Simple cubic crystal of these densities: Fourier road ----
lattice, dense = 4.5, 80
volume, unit_k = lattice**3, 2 * pi / lattice
index = np.rint(np.fft.fftfreq(dense) * dense).astype(int)
square = (index[:, None, None] ** 2 + index[None, :, None] ** 2
          + index[None, None, :] ** 2)
shells, inverse = np.unique(square.ravel(), return_inverse=True)
r2, n2 = radius[::2], radial_n[::2]
weights = 4 * pi * 2 * dr * r2**2


def radial_transform(k_values, function):
    return np.sinc(np.outer(k_values, r2) / pi) @ (weights * function)


shell_n = radial_transform(unit_k * np.sqrt(shells), n2) / volume
n_coeff = shell_n[inverse.ravel()].reshape(square.shape)
n_dense = np.fft.ifftn(n_coeff).real * dense**3
assert n_dense.min() > 0
gradient = []
for axis in range(3):
    shape = [1, 1, 1]
    shape[axis] = dense
    k_axis = unit_k * index.reshape(shape)
    gradient.append((np.fft.ifftn(1j * k_axis * n_coeff).real * dense**3).ravel())
flat = n_dense.ravel()
lda_density = flat * np.ravel(libxc.eval_xc("lda,vwn", flat, spin=0, deriv=1)[0])
pbe_input = np.array([flat] + gradient)
pbe_density = flat * np.ravel(libxc.eval_xc("pbe,pbe", pbe_input, spin=0, deriv=1)[0])
lda_coeff = np.fft.fftn(lda_density.reshape(square.shape)) / dense**3
pbe_coeff = np.fft.fftn(pbe_density.reshape(square.shape)) / dense**3


def fourier_energy_force(coeff, n_grid, shift):
    highest = (dense // 2 - 1) // n_grid
    kept = n_grid * np.arange(-highest, highest + 1)
    planes = coeff[np.ix_(kept, kept, kept)].sum(axis=(1, 2)).real
    k = unit_k * kept
    return (volume * np.sum(planes * np.cos(k * shift)),
            volume * np.sum(planes * k * np.sin(k * shift)))


# ---- Same crystal: real-space sum over atoms at the shifted grid points ----
def direct_energy_force(n_grid, shift):
    cells = 8
    y = lattice * (np.arange(cells * n_grid) / n_grid - cells // 2)
    x = y - shift
    r = np.sqrt(x[:, None, None] ** 2 + y[None, :, None] ** 2 + y[None, None, :] ** 2)
    inside = r < r_max
    near = r[inside]
    value, slope = np.zeros_like(r), np.zeros_like(r)
    value[inside] = spline(near)
    slope[inside] = spline(near, 1) / np.maximum(near, 1e-12)
    slope *= x[:, None, None]
    fold = (cells, n_grid) * 3
    n = value.reshape(fold).sum(axis=(0, 2, 4)).ravel()
    dn = slope.reshape(fold).sum(axis=(0, 2, 4)).ravel()
    exc, vxc = libxc.eval_xc("lda,vwn", n, spin=0, deriv=1)[:2]
    cell_weight = volume / n_grid**3
    return (cell_weight * np.sum(n * np.ravel(exc)),
            cell_weight * np.sum(np.ravel(vxc[0]) * dn))


print(f"Simple cubic P, small Gaussian basis: a = {lattice} bohr, valence electrons {electrons:.6f}")
print(f"  density range {n_dense.min():.4f} to {n_dense.max():.4f} per bohr^3")
print(f"  XC energy per cell: LDA {volume*lda_coeff[0,0,0].real:.6f} Ha")
print("  n_K, f_K: leading aliased coefficients times cell volume")
print("  ripple = E(0)-E(h/2) in Ha; force at shift h/4 in Ha/bohr")
forces_p = []
for n_grid in (8, 10, 12, 16, 20):
    h = lattice / n_grid
    e_on, e_half = direct_energy_force(n_grid, 0)[0], direct_energy_force(n_grid, h / 2)[0]
    force = direct_energy_force(n_grid, h / 4)[1]
    f_on = fourier_energy_force(lda_coeff, n_grid, 0)[0]
    f_half = fourier_energy_force(lda_coeff, n_grid, h / 2)[0]
    f_force = fourier_energy_force(lda_coeff, n_grid, h / 4)[1]
    # absolute floors cover radial interpolation and the cut-off density tail
    assert abs(e_on - f_on) < 1e-6
    assert abs((e_on - e_half) - (f_on - f_half)) < 1e-8 + 2e-3 * abs(f_on - f_half)
    assert abs(force - f_force) < 1e-7 + 2e-3 * abs(f_force)
    pbe_ripple = (fourier_energy_force(pbe_coeff, n_grid, 0)[0]
                  - fourier_energy_force(pbe_coeff, n_grid, h / 2)[0])
    forces_p.append(f_force)
    print(f"N={n_grid} h={h:.4f} bohr: n_K {volume*n_coeff[n_grid,0,0]:.3e}, "
          f"f_K {volume*lda_coeff[n_grid,0,0].real:.3e} Ha")
    print(f"  ripple: direct {e_on-e_half:.4e}, Fourier {f_on-f_half:.4e}, "
          f"PBE {pbe_ripple:.3e}")
    print(f"  force: direct {force:.4e}, Fourier {f_force:.4e}")
    print(f"  = {(f_on-f_half)*hartree_mev:.3e} meV, "
          f"{f_force*hartree_mev/bohr_angstrom:.3e} meV/Angstrom")
assert abs(forces_p[-1]) < 0.05 * abs(forces_p[0])

# ---- How much do neighbouring atoms alter the leading component? ----
atom_f = n2 * np.ravel(libxc.eval_xc("lda,vwn", np.ascontiguousarray(n2),
                                     spin=0, deriv=1)[0])
lone = radial_transform(np.array([10 * unit_k]), atom_f)[0]
print(f"N=10 leading f_K: lone atom {lone:.4e} Ha, "
      f"crystal {volume*lda_coeff[10,0,0].real:.4e} Ha")
print("success")
```

Running it gives:

```
Cosine density, 6 points: ripple of mean n = 0.0e+00
  ripple of mean n^2 = 0.0e+00
  ripple of mean n^(4/3): sum 2.44242e-04, Fourier 2.44242e-04
Gaussian exp(-x^2), h = 1 bohr: ripple of n sum = 3.6671e-04
  ripple of n^(4/3) sum = 3.7448e-03
1D crystal: length 6.5 bohr, 13 points, plane waves to 4
  well depths (2.5, 2.0) Ha at (0.0, 2.5) bohr, width 0.4 bohr
  XC strength 0.3, lowest density 0.0340 per bohr
  ripple E(0)-E(h/2): self-consistent -1.28396e-06 Ha
  ripple from frozen density -1.28396e-06 Ha
  self-consistent minus frozen ripple / amplitude 2.58e-08
  shift h/4: sum of atomic forces -8.06733e-06 Ha/bohr
  -dE/ds by differences -8.06648e-06 Ha/bohr
  grid sum of v_xc dn/dx -8.06733e-06 Ha/bohr
  net force on 104 points -3.9e-15 Ha/bohr
  force errors on atoms 1.102e-06, -9.169e-06 Ha/bohr
  error left on atom 1 after mean removal 5.135e-06 Ha/bohr
Simple cubic P, small Gaussian basis: a = 4.5 bohr, valence electrons 5.000000
  density range 0.0049 to 0.1076 per bohr^3
  XC energy per cell: LDA -1.722452 Ha
  n_K, f_K: leading aliased coefficients times cell volume
  ripple = E(0)-E(h/2) in Ha; force at shift h/4 in Ha/bohr
N=8 h=0.5625 bohr: n_K -6.527e-05, f_K 5.021e-05 Ha
  ripple: direct 1.9034e-04, Fourier 1.9034e-04, PBE -2.514e-06
  force: direct 1.0631e-03, Fourier 1.0631e-03
  = 5.179e+00 meV, 5.466e+01 meV/Angstrom
N=10 h=0.4500 bohr: n_K 1.773e-06, f_K -3.553e-06 Ha
  ripple: direct -1.3812e-05, Fourier -1.3812e-05, PBE -4.782e-06
  force: direct -9.6422e-05, Fourier -9.6425e-05
  = -3.758e-01 meV, -4.958e+00 meV/Angstrom
N=12 h=0.3750 bohr: n_K 4.079e-07, f_K -1.085e-07 Ha
  ripple: direct -4.5503e-07, Fourier -4.5503e-07, PBE 2.697e-05
  force: direct -3.8114e-06, Fourier -3.8121e-06
  = -1.238e-02 meV, -1.960e-01 meV/Angstrom
N=16 h=0.2812 bohr: n_K -2.052e-09, f_K -6.864e-10 Ha
  ripple: direct -3.2410e-09, Fourier -3.2446e-09, PBE 1.099e-07
  force: direct -3.6235e-08, Fourier -3.6243e-08
  = -8.829e-05 meV, -1.864e-03 meV/Angstrom
N=20 h=0.2250 bohr: n_K 4.073e-11, f_K -1.677e-10 Ha
  ripple: direct -6.8037e-10, Fourier -6.7754e-10, PBE 5.152e-08
  force: direct -9.0192e-09, Fourier -9.4602e-09
  = -1.844e-05 meV, -4.865e-04 meV/Angstrom
N=10 leading f_K: lone atom -3.6632e-06 Ha, crystal -3.5534e-06 Ha
success
```
